Transport and quantum lifetimes for Born scattering by screened charges

**1. Two times for one set of collisions**

Take a model of n-type GaAs with 10¹⁸ electrons per cm³ and as many ionized donors, near zero temperature. In lowest-order scattering theory an electron at the Fermi energy stays in its momentum state for 63 fs on average, yet an electric current dies away in 191 fs. Both times come from the same collisions with the same donors. Why do they differ by a factor of 3.04?

The first time is the quantum lifetime τ_q: 1/τ_q is the total rate of scattering out of a plane-wave state. The second is the transport lifetime τ_tr: 1/τ_tr is the relaxation rate of the current. I begin with scatterers for which the two agree.

**2. The simple case: contact scatterers**

Let N_i be the number of fixed centres per unit volume, at independent random positions R_j in a volume Ω. The electron has mass m, wave vector k and energy E = ħ²k²/2m. With q = k' − k, the matrix element between plane waves is

⟨k'|U|k⟩ = (1/Ω) V(q) Σ_j exp(−iq·R_j),

where V(q) = ∫V(r) exp(−iq·r) d³r. In the squared modulus the cross terms between different centres average to zero for q ≠ 0, leaving N_iΩ equal terms. The golden rule, which is the first Born approximation for the rate, gives

w(k→k') = (2π/ħ)(N_i/Ω)|V(q)|² δ(E' − E).

Spin is conserved, so final states of one spin are summed:

Σ_k' → [Ω/(2π)³] ∫k'² dk' ∫2π sinθ dθ.

The energy delta function turns ∫k'² dk' into mk/ħ². Put u = 1 − cosθ, so that du = sinθ dθ and 0 ≤ u ≤ 2. Then

1/τ_q = (2π/ħ) N_i [mk/(8π³ħ²)] 2π ∫₀² |V|² du
 = [N_i mk/(2πħ³)] ∫₀² |V|² du.

For a contact potential V(q) is a constant V₀, and the integral is 2V₀². Every final direction is equally likely, so one collision erases, on average, all memory of the initial direction. The current should then decay at the collision rate, τ_tr = τ_q. The general case must reproduce this.

**3. Any angular dependence**

Let f(k) be the occupation. Since w is symmetric, the exclusion factors cancel in the net flow out of k:

f(1 − f') − f'(1 − f) = f − f'.

The collision term is therefore linear:

(∂f/∂t)_coll = −Σ_k' w(k→k')[f(k) − f(k')].

The equilibrium part depends on energy alone and drops out. A current along a unit vector n is carried by a departure g(k) = A(E) k·n. Elastic scattering keeps |k'| = k and hence A. At a fixed scattering angle θ, averaging k' over the azimuth around k leaves the component along k, so k'·n → cosθ k·n. Thus

(∂g/∂t)_coll = −g Σ_k' w(1 − cosθ) = −g/τ_tr,

1/τ_tr = [N_i mk/(2πħ³)] ∫₀² u|V|² du.

The factor 1 − cosθ follows from the shape of the departure that carries current. Dividing the two rates,

τ_tr/τ_q = ∫₀²|V|² du / ∫₀² u|V|² du = 1/⟨1 − cosθ⟩,

where the mean is over actual scattering events. The centre density and the overall strength cancel, and so does the sign of the potential. For the contact potential the integrals are 2V₀² and 2V₀², so the ratio is one, as required.

In a weak force F the steady state obeys (F/ħ)·∇_k f₀ = −g/τ_tr. This displaces the Fermi sphere by Fτ_tr/ħ and gives a drift velocity Fτ_tr/m. The mobility at zero temperature is therefore eτ_tr/m.

**4. The Yukawa potential**

A singly charged, screened centre has

V(r) = ∓[e²/(4πεr)] exp(−q_s r),

with ε the static permittivity of the host and 1/q_s the screening length. The upper sign is for a donor acting on an electron. The angular part of the Fourier integral gives 4π sin(qr)/(qr), so

∫ [exp(−q_s r)/r] exp(−iq·r) d³r = (4π/q) ∫₀^∞ exp(−q_s r) sin(qr) dr.

The last integral is the imaginary part of 1/(q_s − iq), which is q/(q_s² + q²). Hence

|V(q)| = e²/[ε(q² + q_s²)].

For elastic scattering q² = 2k²(1 − cosθ) = 2k²u. With

b = 4k²/q_s²

one has q² + q_s² = q_s²(1 + bu/2). The parameter b is the square of the largest momentum transfer, 2k, in units of q_s. Two integrals are needed:

I₀ = ∫₀² du/(1 + bu/2)², I₁ = ∫₀² u du/(1 + bu/2)².

Substitute y = 1 + bu/2, so u = 2(y − 1)/b, du = 2dy/b, and y runs from 1 to 1 + b:

I₀ = (2/b) ∫ y⁻² dy = (2/b)[1 − 1/(1+b)] = 2/(1+b),

I₁ = (4/b²) ∫ (y⁻¹ − y⁻²) dy = (4/b²)[ln(1+b) − b/(1+b)].

Call the last bracket L(b). The quotient I₀/I₁ is

τ_tr/τ_q = b² / {2(1+b)[ln(1+b) − b/(1+b)]}.

Direct integration over the angle gives 1.294 at b = 1 and 3.053 at b = 10, in agreement with this formula. A second test concerns the argument of section 3. The collision operator for b = 10, restricted to distributions symmetric about the current axis, was discretized on 60 polar directions and diagonalized. One eigenvalue vanishes, because particles are conserved. The lowest non-zero one is the current relaxation rate, and the out-rate divided by it is again 3.053.

**5. The isotropic limit and its opposite**

For small b the two terms of L cancel at first order, so higher orders are needed:

ln(1+b) = b − b²/2 + b³/3 − b⁴/4 + …
b/(1+b) = b − b² + b³ − b⁴ + …
L = b²/2 − 2b³/3 + 3b⁴/4 − …

The inverse ratio is

2(1+b)L/b² = (1+b)(1 − 4b/3 + 3b²/2 − …) = 1 − b/3 + b²/6 − …

and its reciprocal is

τ_tr/τ_q = 1 + b/3 + (1/9 − 1/6)b² + … = 1 + b/3 − b²/18 + …

The ratio tends to one. Physically, 2k ≪ q_s means that the electron's wavelength is long compared with the screening length. V(q) then hardly varies over the accessible q, and the contact case returns. At b = 0.01 the angular integration gives 1.00333, as the series does.

For large b, L → ln b − 1 and

τ_tr/τ_q → b/[2(ln b − 1)].

At b = 100 this is 100/(2 × 3.605) = 13.9, against 13.66 from the integration. Most collisions now deflect the electron through small angles. They end the life of a momentum state but barely disturb the current.

Between the limits the ratio rises steadily. With the weight (1 + bu/2)⁻² the mean of u satisfies

d⟨u⟩/db = −[⟨u h⟩ − ⟨u⟩⟨h⟩], h = u/(1 + bu/2).

Both u and h increase with u, so their covariance is positive and ⟨u⟩ falls as b grows. Since ⟨u⟩ = 1 at b = 0, the Born ratio for a Yukawa potential exceeds one for every b > 0.

**6. Absolute rates**

The ratio hides the strength of the potential, which decides whether the Born approximation is justified. Define the effective Bohr radius

a* = 4πεħ²/(me²), so that e²/ε = 4πħ²/(ma*).

With v = ħk/m, the prefactor of the rates becomes

[N_i mk/(2πħ³)] (e²/εq_s²)² = 8πN_i v/(a*²q_s⁴) = N_i v πb²/(2k⁴a*²),

where q_s⁴ = 16k⁴/b² was used. Multiplying by I₀ and I₁, and writing each rate as 1/τ = N_i vσ,

σ_q = πb²/[(1+b)k⁴a*²], σ_tr = 2πL/(k⁴a*²).

If screening is removed at fixed k, σ_q grows in proportion to b while σ_tr grows as ln b. The weight u removes most of the forward divergence, but a logarithm survives.

**7. When the electrons do the screening**

So far k and q_s were independent. In a doped semiconductor the carriers supply the screening. In the Thomas–Fermi approximation a slowly varying potential energy V changes the electron density by δn = −(dn/dμ)V, where μ is the chemical potential. The induced charge density is −eδn = e(dn/dμ)V. Poisson's equation for V = −eφ then gives, away from the donor,

∇²V = (e²/ε)(dn/dμ)V, so q_s² = (e²/ε) dn/dμ.

Its decaying spherical solution is the Yukawa potential. At zero temperature n ∝ E_F^{3/2} and n = k_F³/(3π²), so

dn/dμ = 3n/(2E_F) = mk_F/(π²ħ²),
q_s² = 4k_F/(πa*),
b = 4k_F²/q_s² = πk_F a*.

This restricts the isotropic limit. The fast-particle measure of the Coulomb strength is 1/(k_F a*) = π/b, which is large when b is small. For slow particles the measure is the first-order change of the wave at the centre:

[m/(2πħ²)] ∫ |V(r)|/r d³r = 2/(a*q_s) = π/√b,

and it grows too. Diluting a degenerate gas that screens its own singly charged donors therefore does not lead to the isotropic limit within the Born approximation. The limit b → 0 of section 5 holds for k and q_s varied independently, with 2/(a*q_s) ≪ 1.

**8. Numbers for doped GaAs**

Rough typical parameters are m = 0.067 free-electron masses and ε = 12.9 ε₀. This permittivity is a room-temperature value; a low-temperature value near 12.4 ε₀ would change the lifetimes below to 61 fs and 181 fs and their ratio to 2.97. With n = N_i = 10¹⁸ cm⁻³,

k_F = (3π²n)^{1/3} = 0.3094 nm⁻¹, E_F = 54.4 meV,
v_F = 5.345×10⁵ m/s,
a* = 10.19 nm, 1/q_s = 5.086 nm.

Hence

b = 4(0.3094 × 5.086)² = 9.90,
L = ln 10.90 − 9.90/10.90 = 1.481.

The cross sections are σ_q = 29.7 nm² and σ_tr = 9.78 nm². With N_i = 10²⁴ m⁻³,

τ_q = 1/(10²⁴ × 5.345×10⁵ × 29.72×10⁻¹⁸) s = 63 fs,

and likewise τ_tr = 191 fs. The ratio is 29.72/9.78 = 3.04, so the mean of 1 − cosθ is 0.33. About three collisions' worth of deflection is needed to relax the current.

The mobility eτ_tr/m is 5.0×10³ cm²/Vs. Using τ_q by mistake would give 1.7×10³. The quantum lifetime appears in the level width: a probability decaying as exp(−t/τ_q) has an amplitude decaying as exp(−t/2τ_q), whose spectrum is a Lorentzian of half-width ħ/(2τ_q) = 5.2 meV.

**9. Beyond the Born approximation**

Here 1/(k_F a*) = 0.32, which is not very small, and the slow-particle measure 2/(a*q_s) = π/√b is 1.0. The same attractive Yukawa potential can be treated without the Born approximation through its phase shifts δ_l. The amplitude is

F(θ) = (1/k) Σ_l (2l+1) exp(iδ_l) sinδ_l P_l(cosθ).

Orthogonality of the Legendre polynomials gives

σ_q = (4π/k²) Σ_l (2l+1) sin²δ_l.

For the part weighted by cosθ, use (2l+1)cosθ P_l = (l+1)P_{l+1} + lP_{l−1}. It couples neighbouring waves:

∫|F|² cosθ dΩ_θ = (4π/k²) Σ_l 2(l+1) sinδ_l sinδ_{l+1} cos(δ_l − δ_{l+1}),

where dΩ_θ is the element of solid angle. Subtract this from σ_q, write 2l+1 = (l+1) + l to pair neighbours, and use

sin²(α−β) = sin²α + sin²β − 2 sinα sinβ cos(α−β).

The result is

σ_tr = (4π/k²) Σ_l (l+1) sin²(δ_l − δ_{l+1}).

If δ₀ alone is non-zero, both sums equal (4π/k²) sin²δ₀. Pure s-wave scattering thus has ratio one even when the Born approximation fails.

The radial Schrödinger equation was solved for weak centres with 1/(ka*) = ±0.005 at b = 10. Averaging the cross sections over the two signs, which removes odd orders in the strength, gives a ratio of 3.053, the Born value. At the strength of the GaAs example σ_q is 1.12 times and σ_tr 1.20 times its Born value. The ratio falls from 3.04 to 2.82, and the mobility to 5019/1.20 ≈ 4.2×10³ cm²/Vs. Doubling the radial step and reducing the highest l from 30 to 20 shifts the ratio by 4×10⁻⁵. This removes the Born error for one assumed potential and leaves the model of the donor as it was. That potential is then slightly inconsistent. Complete screening of a unit charge requires the Friedel sum (2/π)Σ_l(2l+1)δ_l to equal 1, and these phase shifts give 1.05. Raising q_s until the sum is 1 gives b = 9.46, a ratio of 2.76 and a mobility of 4.3×10³ cm²/Vs.

**10. Other corrections**

Screening at finite q. Thomas–Fermi screening assumes q ≪ 2k_F, but backscattering has q = 2k_F. First-order perturbation theory for the free electron gas replaces q_s² by q_s²S(x), with x = q/2k_F. Summing 1/(E_{k+q} − E_k) over the Fermi sphere, with p = k/k_F, gives

S(x) = (1/2x) ∫₀¹ p ln|(x+p)/(x−p)| dp
 = 1/2 + [(1−x²)/(4x)] ln|(1+x)/(1−x)|.

The second line follows by parts, with (p² − x²)/2 as the integral of p. S falls from 1 at x = 0 to 1/2 at x = 1, so large-angle scattering is less screened. The Born ratio drops to 2.97.

Band shape. Take E(1 + αE) = ħ²k²/2m, with α = (1 − 0.067)²/E_g and a rough gap E_g = 1.52 eV. Differentiation gives ħ²k/(dE/dk) = m(1 + 2αE), which is 1.06m at k_F. The density of states, and with it q_s², rises by this factor. Then b = 9.90/1.06 = 9.34 and the ratio is 2.94. This figure leaves out the Bloch-function overlap, which is of the same order and acts the other way. In a two-band model without spin–orbit coupling it multiplies |V|² by (1 − c²u)², with c² = αE/(1 + 2αE) ≈ 0.03, and brings the ratio back to 3.03. The net band effect on the ratio is therefore small.

Temperature. The current averages τ(E) with weight E^{3/2}(−∂f₀/∂E): one factor E^{1/2} from the density of states and one factor E from v². Averaging both lifetimes in this way, with q_s² = (e²/ε)dn/dμ at each temperature, gives ratios of 3.04 at 4.2 K, 3.18 at 77 K and 4.85 at 300 K. Two changes push b upward at fixed density. Screening weakens as degeneracy is lost, and the mean energy under this weight, 5/3 of the mean electron energy, rises. Their separate shares were not computed.

Phonons. Polar optical phonons of rough energy ħω = 36 meV also scatter. Without screening, the squared coupling is e²ħω(1/ε_∞ − 1/ε)/(2Ωq²), with ε_∞ = 10.9 ε₀. The golden rule at E_F gives, for absorption and emission separately,

Γ = [me²ω/(4πħ²k_F)](1/ε_∞ − 1/ε) ln[(k_F+k')/|k_F−k'|] / [2 sinh(ħω/k_BT)],

where k' is the final wave number. The last factor combines phonon number and exclusion for an electron at the chemical potential, here kept at E_F. The summed rate times the zero-temperature τ_tr of 191 fs is 0.009 at 77 K and 0.55 at 300 K. A small departure confined to one state decays at the sum of the rates for emptying and refilling that state. These are equal at half occupation, so the figures double to 0.02 and 1.1. These are single-state rates. They do not bound the relaxation of the current. The coupling favours small q, so part of a current survives each phonon collision, but the current also samples energies where the single-state rate is larger than at E_F. Solving the linearized Boltzmann equation with donors and these phonons together lowers the mobility from 5283 to about 5080 cm²/Vs at 77 K, a change of 4%, and from 7622 to about 3700 cm²/Vs at 300 K. In this estimate phonons are minor at 77 K and comparable with the donors at room temperature. The bare coupling is itself a rough assumption here: the plasmon energy of the electrons, ħ[ne²/(ε_∞m)]^{1/2} = 43.5 meV, is close to the phonon energy, so the two kinds of oscillation mix.

Independent centres. The product of k_F and the mean free path v_Fτ_q is 10, so the plane-wave description is reasonable. However, a sphere containing one donor has radius 6.2 nm, just 1.2 screening lengths. Neighbouring potentials overlap, and correlations between donor positions could alter the interference terms dropped in section 2. This effect is not sized here.

**11. Beside the real material**

The doping and parameters are ordinary for n-type GaAs. Measured mobilities at this doping are roughly 2000 to 3000 cm²/Vs at room temperature, well below the 7600 that the Born donor model gives at 300 K. That figure leaves out phonons, which in the unscreened estimate of section 10 lower it to about 3700. Real crystals also break the assumption N_i = n, because acceptors remove electrons and add charged centres. If acceptors number a fraction K of the donors, N_i/n = (1+K)/(1−K). At fixed n, K = 0.2 raises this to 1.5 and lowers the low-temperature Born mobility from 5000 to about 3300 cm²/Vs. Both lifetimes shrink by the same factor, so their Born ratio stays at 3.04. Within the Born approximation the ratio thus tests the angular shape of the scattering, while the mobility also depends on how many centres there are. Beyond it the sign of the centre matters: at this strength a repulsive centre has a ratio of 3.21 against 2.82 for a donor, so the ratio depends weakly on K. The remaining values are in the numerical output below.

Numbers as computed

```
ratio by quadrature at b = 0.01: 1.00333
ratio by quadrature at b = 1: 1.29435
ratio by quadrature at b = 10: 3.05309
ratio by quadrature at b = 100: 13.65646
ratio from collision operator, b = 10: 3.05309
ratio from weak phase shifts, b = 10: 3.05308
donor = electron density: 1.0e+18 cm^-3
effective mass: 0.067 m_e
static, high-frequency permittivity: 12.9, 10.9
band gap: 1.52 eV; phonon energy: 36.0 meV
Fermi wave number: 0.3094 nm^-1
Fermi energy: 54.42 meV
Fermi velocity: 5.345e+05 m/s
effective Bohr radius: 10.189 nm
screening length 1/q_s: 5.086 nm
b: 9.902
L(b): 1.4807
Born parameter 1/(kF a*): 0.3173
total cross section: 29.72 nm^2
transport cross section: 9.78 nm^2
quantum lifetime: 62.96 fs
transport lifetime: 191.20 fs
lifetime ratio: 3.037
mean of 1 - cos(theta): 0.3293
mobility: 5019 cm2/Vs
e tau_q/m: 1653 cm2/Vs
level width hbar/(2 tau_q): 5.23 meV
phase-shift ratio, same Yukawa: 2.824
its convergence shift: 3.7e-05
phase-shift/Born total section: 1.116
phase-shift/Born transport section: 1.200
ratio with Lindhard screening: 2.967
nonparabolic mass factor: 1.0605
ratio with nonparabolic screening: 2.944
at 4.2 K: kT/EF = 0.0067, averaged ratio = 3.038
at 4.2 K: impurity mobility = 5020 cm2/Vs
at 77 K: kT/EF = 0.1219, averaged ratio = 3.177
at 77 K: impurity mobility = 5283 cm2/Vs
at 300 K: kT/EF = 0.4750, averaged ratio = 4.846
at 300 K: impurity mobility = 7622 cm2/Vs
phonon rate x tau_q at 77 K: 3.00e-03
phonon rate x tau_tr at 77 K: 9.11e-03
phonon rate x tau_q at 300 K: 1.80e-01
phonon rate x tau_tr at 300 K: 5.48e-01
kF x mean free path (tau_q): 10.41
donor sphere radius: 6.20 nm
donor sphere radius x q_s: 1.220
```
